**Arrhenius slopes of an effusion cell: atomic flux and beam density**

The program examines the Arrhenius energy $E=-k\,d\ln S/d(1/T)$ of a signal $S$ from an effusion cell at temperature $T$. For vaporisation enthalpy $H$ per atom, the result is $H-kT/2$ for the atomic flux and $H-kT$ for a gauge that senses the density of the unthermalised beam. It asserts the pressure slope on an Einstein solid in equilibrium with its vapour, and the beam density and flux by velocity-space quadrature. Sampled transit times check the density response of the gauge, while finite differences and least-squares fits check the slopes. Further assertions cover a partly thermalised gauge signal, a linearly varying enthalpy, a thermometer offset and reading noise. For a calcium cell with rough typical inputs, the fitted slopes are 1.7708 eV and 1.7415 eV, and twice the first minus the second returns the input of 1.80 eV. The output also shows that a 5 K thermometer offset or a 5 % prefactor drift shifts a slope by nearly as much as the 29 meV gap between the two.

## Verification by program

```python
"""
Result under test: for an effusion cell at temperature T whose source has
vaporisation enthalpy H per atom, the Arrhenius energy
    E = -k d ln(signal) / d(1/T)
is H - kT/2 for the atomic flux and H - kT for a gauge that senses the
density of the unthermalised beam.
Symbols: p vapour pressure, m atomic mass, k Boltzmann constant,
T* effective temperature of a straight-line fit over a finite window.
Energies are in eV; other quantities are in SI units until printed.
Calcium inputs are rough typical values, not measured results.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

k_si = const.k
k_ev = const.k / const.e
torr = const.torr

# Inputs of the example
H = 1.8                        # eV per atom, rough
T_ref = 680.0                  # K
p_ref = 1e-5 * torr            # Pa, rough
mass = 40.08 * const.atomic_mass
orifice_radius = 0.01          # m
distance = 0.15                # m
T_gauge = 300.0                # K
temps = np.arange(640.0, 721.0, 10.0)
cone = np.arctan(orifice_radius / distance)


def pressure(T, enthalpy=lambda t: H):
    """Integrate d ln p / dT = H / (k T^2) numerically from T_ref."""
    integral = quad(lambda t: enthalpy(t) / (k_ev * t * t), T_ref, T,
                    epsabs=1e-13, epsrel=1e-13)[0]
    return p_ref * np.exp(integral)


# Fixed speed grid: it does not scale with temperature
nodes, weights = np.polynomial.legendre.leggauss(200)
v_max = 5000.0
speed = 0.5 * v_max * (nodes + 1)
w_speed = 0.5 * v_max * weights


def beam(T, half_angle=cone):
    """Density and axial flux from a velocity-space integral over the cone."""
    theta = 0.5 * half_angle * (nodes + 1)
    w_theta = 0.5 * half_angle * weights
    n_cell = pressure(T) / (k_si * T)
    f = n_cell * (mass / (2 * np.pi * k_si * T)) ** 1.5 \
        * np.exp(-mass * speed**2 / (2 * k_si * T))
    cell = 2 * np.pi * np.outer(w_speed * speed**2 * f,
                                w_theta * np.sin(theta))
    density = cell.sum()
    flux = (cell * np.outer(speed, np.cos(theta))).sum()
    return density, flux


def local_energy(signal, T):
    """Arrhenius energy at one temperature by central difference."""
    x, h = 1 / T, 1e-3 / T
    return -k_ev * (np.log(signal(1 / (x + h)))
                    - np.log(signal(1 / (x - h)))) / (-2 * h) * -1


def fit_energy(T, signal):
    """Arrhenius energy of a least-squares line through ln(signal)."""
    x = 1 / T - np.mean(1 / T)
    return -k_ev * np.sum(x * np.log(signal)) / np.sum(x * x)


# Test: pressure slope equals enthalpy difference for an Einstein solid
def einstein_pressure(T, theta_e=200.0, depth=1.9):
    mu_solid = -depth + 3 * k_ev * (theta_e / 2
                                    + T * np.log(1 - np.exp(-theta_e / T)))
    wavelength = const.h / np.sqrt(2 * np.pi * mass * k_si * T)
    return k_si * T / wavelength**3 * np.exp(mu_solid / (k_ev * T))


h_solid = -1.9 + 3 * k_ev * 200 * (0.5 + 1 / np.expm1(200 / T_ref))
h_model = 2.5 * k_ev * T_ref - h_solid
slope_model = local_energy(einstein_pressure, T_ref)
assert abs(slope_model - h_model) < 1e-6

# Test: integrated pressure law for constant enthalpy
for T in temps:
    law = p_ref * np.exp(-H / k_ev * (1 / T - 1 / T_ref))
    assert abs(pressure(T) / law - 1) < 1e-10

# Test: wall flux, beam density and beam flux against closed forms
for T in (640.0, 720.0):
    p = pressure(T)
    wall_flux = p / np.sqrt(2 * np.pi * mass * k_si * T)
    assert abs(beam(T, np.pi / 2)[1] / wall_flux - 1) < 1e-9
    n_b, j_b = beam(T)
    assert abs(n_b / (p / (k_si * T) * (1 - np.cos(cone)) / 2) - 1) < 1e-9
    assert abs(j_b / (wall_flux * np.sin(cone) ** 2) - 1) < 1e-9

# Test: mean transit time of sampled beam atoms gives density over flux
rng = np.random.default_rng(7)
n_mid, j_mid = beam(T_ref)
v_mean = np.sqrt(8 * k_si * T_ref / (np.pi * mass))
sampled_v = np.sqrt(2 * k_si * T_ref / mass * rng.gamma(2.0, size=400000))
assert abs(np.mean(1 / sampled_v) / (n_mid / j_mid) - 1) < 4e-3
assert abs(j_mid / n_mid / v_mean - 1) < 2e-3   # narrow-cone limit

# Test: local slopes of the quadrature signals
E_flux_local = local_energy(lambda T: beam(T)[1], T_ref)
E_dens_local = local_energy(lambda T: beam(T)[0], T_ref)
assert abs(E_flux_local - (H - k_ev * T_ref / 2)) < 1e-6
assert abs(E_dens_local - (H - k_ev * T_ref)) < 1e-6

# Test: gauge signal with a thermalised share
share = 0.2
mix = share / (1 - share) * n_mid / j_mid
E_mixed = local_energy(lambda T: beam(T)[0] + mix * beam(T)[1], T_ref)
assert abs(E_mixed - (H - k_ev * T_ref * (1 - share / 2))) < 1e-6

# Finite window
data = np.array([beam(T) for T in temps])
density, flux = data[:, 0], data[:, 1]
bep = density * k_si * T_gauge
E_flux, E_bep = fit_energy(temps, flux), fit_energy(temps, bep)
T_star = fit_energy(temps, temps) / k_ev
T_harm = 1 / np.mean(1 / temps)
assert abs(E_flux - (H - k_ev * T_star / 2)) < 1e-8
assert abs(E_bep - (H - k_ev * T_star)) < 1e-8
assert abs(2 * E_flux - E_bep - H) < 1e-8
assert abs(T_star / T_harm - 1) < 2e-3
x_c = 1 / temps - np.mean(1 / temps)


def misfit(signal):
    y = np.log(signal)
    return np.max(np.abs(y - y.mean() + fit_energy(temps, signal)
                         / k_ev * x_c))


# Neglected effect: heat-capacity difference (rough, -1 k per atom)
dcp = -1.0 * k_ev
p_var = np.array([pressure(T, lambda t: H + dcp * (t - T_ref))
                  for T in temps])
E_var = fit_energy(temps, p_var / np.sqrt(temps))
H_star = H + dcp * (T_star - T_ref)
assert abs(E_var - (H_star - k_ev * T_star / 2)) < 1e-8

# Neglected effect: thermometer reads too high by a constant offset
offset = 5.0
E_flux_off = fit_energy(temps + offset, flux)
E_bep_off = fit_energy(temps + offset, bep)
shift_rule = E_flux * 2 * offset / T_harm
assert abs((E_flux_off - E_flux) / shift_rule - 1) < 0.03

# Neglected effect: random reading noise
noise = 0.01
sigma_E = k_ev * noise / np.sqrt(np.sum(x_c**2))
trials = [fit_energy(temps, flux * np.exp(noise * rng.normal(size=9)))
          for _ in range(4000)]
assert abs(np.std(trials) / sigma_E - 1) < 0.05

# Neglected effects: background, prefactor drift, collisions
background = 1e-11 * torr
shift_bg = fit_energy(temps, bep + background) - E_bep
drift = 1 + 0.05 * (temps - temps[0]) / (temps[-1] - temps[0])
shift_drift = fit_energy(temps, flux * drift) - E_flux
diameter = 0.5e-9              # m, rough collision diameter
p_all = np.array([pressure(T) for T in temps])
free_path = k_si * temps / (np.sqrt(2) * np.pi * diameter**2 * p_all)
crowding = 2 * orifice_radius / free_path
shift_coll = fit_energy(temps, flux * (1 + crowding)) - E_flux
v_gauge = np.sqrt(8 * k_si * T_gauge / (np.pi * mass))
build_up = 4 * j_mid / v_gauge / n_mid

mev = 1e3
print(f"Input enthalpy H (rough): {H:.2f} eV")
print(f"Input pressure at {T_ref:.0f} K (rough): {p_ref/torr:.1e} Torr")
print(f"Input atomic mass: {mass/const.atomic_mass:.2f} u")
print(f"Orifice radius: {orifice_radius*100:.1f} cm")
print(f"Orifice-to-target distance: {distance*100:.1f} cm")
print(f"Cone half-angle: {np.degrees(cone):.3f} degrees")
print(f"Gauge temperature for pressure scale: {T_gauge:.0f} K")
print("T (K) | p (Torr) | flux (1/cm2/s) | gauge reading (Torr)")
for T, p, j, b in zip(temps, p_all, flux, bep):
    print(f"{T:.0f} | {p/torr:.4e} | {j/1e4:.5e} | {b/torr:.5e}")
print(f"Mean speed in cell at {T_ref:.0f} K: {v_mean:.1f} m/s")
print(f"Wall flux in cell at {T_ref:.0f} K: "
      f"{beam(T_ref, np.pi/2)[1]/1e4:.4e} 1/cm2/s")
print(f"Beam density at {T_ref:.0f} K: {n_mid/1e6:.4e} 1/cm3")
print(f"kT at {T_ref:.0f} K: {k_ev*T_ref*mev:.2f} meV")
print(f"Local flux slope at {T_ref:.0f} K: {E_flux_local:.5f} eV")
print(f"Local gauge slope at {T_ref:.0f} K: {E_dens_local:.5f} eV")
print(f"Fitted flux slope: {E_flux:.5f} eV")
print(f"Fitted gauge slope: {E_bep:.5f} eV")
print(f"Gap between fitted slopes: {(E_flux-E_bep)*mev:.2f} meV")
print(f"Effective temperature T*: {T_star:.2f} K")
print(f"Harmonic mean temperature: {T_harm:.2f} K")
print(f"H from 2 E_flux - E_gauge: {2*E_flux-E_bep:.5f} eV")
print(f"Largest misfit of flux line: {misfit(flux)*100:.3f} %")
print(f"Largest misfit of gauge line: {misfit(bep)*100:.3f} %")
ratio = (flux[-1] / bep[-1]) / (flux[0] / bep[0])
print(f"Rise of flux/gauge ratio over window: {(ratio-1)*100:.2f} %")
print(f"Einstein solid: pressure slope {slope_model:.6f} eV")
print(f"Einstein solid: enthalpy difference {h_model:.6f} eV")
print(f"Heat-capacity difference (rough): {dcp/k_ev:.1f} k per atom")
print(f"  change of H over window: {dcp*(temps[-1]-temps[0])*mev:.2f} meV")
print(f"  change of H, 298.15 K to T*: {dcp*(T_star-298.15)*mev:.1f} meV")
print(f"Thermometer offset: +{offset:.0f} K")
print(f"  shift of flux slope: {(E_flux_off-E_flux)*mev:.1f} meV")
print(f"  gap between slopes then: {(E_flux_off-E_bep_off)*mev:.2f} meV")
print(f"Slope error from {noise*100:.0f} % noise: {sigma_E*mev:.2f} meV")
print(f"Background left in gauge: {background/torr:.0e} Torr")
print(f"  shift of gauge slope: {shift_bg*mev:.2f} meV")
print(f"Shift from 5 % prefactor rise: {shift_drift*mev:.1f} meV")
print(f"Rough collision diameter: {diameter*1e9:.1f} nm")
print(f"Mean free path at {temps[-1]:.0f} K: {free_path[-1]*100:.0f} cm")
print(f"Orifice diameter/free path, cold: {crowding[0]*100:.3f} %")
print(f"Orifice diameter/free path, hot: {crowding[-1]*100:.2f} %")
print(f"  slope shift if flux rose by that ratio: {shift_coll*mev:.1f} meV")
print(f"Gauge slope with {share*100:.0f} % thermalised signal: "
      f"{E_mixed:.5f} eV")
print(f"Density build-up in closed gauge / open beam: {build_up:.2f}")
print("PASS")
```

Running it gives:

```
Input enthalpy H (rough): 1.80 eV
Input pressure at 680 K (rough): 1.0e-05 Torr
Input atomic mass: 40.08 u
Orifice radius: 1.0 cm
Orifice-to-target distance: 15.0 cm
Cone half-angle: 3.814 degrees
Gauge temperature for pressure scale: 300 K
T (K) | p (Torr) | flux (1/cm2/s) | gauge reading (Torr)
640 | 1.4663e-06 | 1.42298e+12 | 7.61145e-10
650 | 2.4226e-06 | 2.33291e+12 | 1.23823e-09
660 | 3.9422e-06 | 3.76741e+12 | 1.98440e-09
670 | 6.3225e-06 | 5.99686e+12 | 3.13506e-09
680 | 1.0000e-05 | 9.41500e+12 | 4.88568e-09
690 | 1.5608e-05 | 1.45879e+13 | 7.51496e-09
700 | 2.4052e-05 | 2.23195e+13 | 1.14155e-08
710 | 3.6617e-05 | 3.37390e+13 | 1.71341e-08
720 | 5.5099e-05 | 5.04141e+13 | 2.54241e-08
Mean speed in cell at 680 K: 599.3 m/s
Wall flux in cell at 680 K: 2.1278e+15 1/cm2/s
Beam density at 680 K: 1.5726e+08 1/cm3
kT at 680 K: 58.60 meV
Local flux slope at 680 K: 1.77070 eV
Local gauge slope at 680 K: 1.74140 eV
Fitted flux slope: 1.77077 eV
Fitted gauge slope: 1.74153 eV
Gap between fitted slopes: 29.23 meV
Effective temperature T*: 678.46 K
Harmonic mean temperature: 679.02 K
H from 2 E_flux - E_gauge: 1.80000 eV
Largest misfit of flux line: 0.051 %
Largest misfit of gauge line: 0.101 %
Rise of flux/gauge ratio over window: 6.07 %
Einstein solid: pressure slope 1.869436 eV
Einstein solid: enthalpy difference 1.869436 eV
Heat-capacity difference (rough): -1.0 k per atom
  change of H over window: -6.89 meV
  change of H, 298.15 K to T*: -32.8 meV
Thermometer offset: +5 K
  shift of flux slope: 26.2 meV
  gap between slopes then: 29.67 meV
Slope error from 1 % noise: 5.13 meV
Background left in gauge: 1e-11 Torr
  shift of gauge slope: -5.59 meV
Shift from 5 % prefactor rise: 24.2 meV
Rough collision diameter: 0.5 nm
Mean free path at 720 K: 122 cm
Orifice diameter/free path, cold: 0.049 %
Orifice diameter/free path, hot: 1.64 %
  slope shift if flux rose by that ratio: 7.1 meV
Gauge slope with 20 % thermalised signal: 1.74726 eV
Density build-up in closed gauge / open beam: 6.02
PASS
```
